# Spin Separation of the Static GW Bethe-Salpeter Equation for Collinear References, part 1

(Sections cited here and not found follow in the second part.)

## Definitions and conventions

Hartree atomic units are used in the formulas, and energies in the example are given in eV. A coordinate $x=(\mathbf r,s)$ joins position and spin. The reference is a set of orthonormal quasiparticle spin orbitals $\psi_p$ with real energies $\varepsilon_p$. The labels $i,j$ denote occupied orbitals, $a,b$ empty ones and $p,q,r,s$ any. The quasiparticle Hamiltonian and the reference density matrix are

$$F_0=\sum_p \varepsilon_p|p\rangle\langle p|,\qquad \gamma_0=\sum_i|i\rangle\langle i| .$$

The reference is collinear when one fixed axis, called $z$, exists such that every orbital has a definite spin projection on it: $\psi_p(x)=\phi_p(\mathbf r)\,\chi_{\sigma_p}(s)$ with $\sigma_p=\alpha$ ($m=+\tfrac12$) or $\beta$ ($m=-\tfrac12$). The spatial parts and energies may differ between the two spins, and $N_\alpha\ge N_\beta$. For a spin-independent two-point function $O(\mathbf r,\mathbf r')$,

$$(pq|O|rs)=\int dx\,dx'\;\psi_p^*(x)\psi_q(x)\,O(\mathbf r,\mathbf r')\,\psi_r^*(x')\psi_s(x'). \tag{1}$$

If $O$ is real and symmetric, $(pq|O|rs)=(rs|O|pq)$ and $(pq|O|rs)^*=(qp|O|sr)$.

The bare interaction is $v=1/|\mathbf r-\mathbf r'|$. The static screened interaction in the random-phase approximation solves $W=v+v\chi_0W$, where $\chi_0$ is the static density response of independent particles from first-order perturbation theory,

$$\chi_0(\mathbf r,\mathbf r')=-\sum_{ia}\frac{\rho_{ia}(\mathbf r)\rho^*_{ia}(\mathbf r')+\text{c.c.}}{\varepsilon_a-\varepsilon_i},\qquad \rho_{ia}(\mathbf r)=\sum_s\psi_i^*(\mathbf r,s)\psi_a(\mathbf r,s). \tag{2}$$

Three properties follow. $W$ depends on positions only, because $v$ and $\chi_0$ do. $W$ is real and symmetric, because $v$ and $\chi_0$ are. And since $W=(v^{-1}-\chi_0)^{-1}$ with $v$ positive definite and $\chi_0$ negative semidefinite (which assumes $\varepsilon_a>\varepsilon_i$ for every pair with $\rho_{ia}\ne0$), $v-W$ is a positive semidefinite kernel.

The static Bethe-Salpeter equation in the GW approximation takes as its kernel the derivative of the Hartree and screened-exchange self-energy with respect to the density matrix, with $W$ held fixed. For $\gamma(x,x')=\sum_{rs}\gamma_{rs}\psi_r(x)\psi_s^*(x')$ this self-energy is the linear map

$$\Sigma[\gamma](x,x')=\delta(x-x')\int d\mathbf r''\,v(\mathbf r,\mathbf r'')\,n[\gamma](\mathbf r'')-W(\mathbf r,\mathbf r')\,\gamma(x,x'),\qquad n[\gamma](\mathbf r)=\sum_s\gamma(\mathbf rs,\mathbf rs). \tag{3}$$

Inserting the expansion of $\gamma$ and taking matrix elements with (1) gives

$$\Sigma[\gamma]_{pq}=\sum_{rs}\big[(pq|v|sr)-(pr|W|sq)\big]\gamma_{rs}. \tag{4}$$

The excitation energies are the frequencies of small oscillations of $\gamma=\gamma_0+\delta\gamma$ under $i\,\partial_t\gamma=[F_0+\Sigma[\delta\gamma],\gamma]$. Write $\delta\gamma(t)=\delta\gamma\,e^{-i\omega t}+\text{h.c.}$ Because $\Sigma$ is linear, the two frequency components separate, and because $[F_0,\gamma_0]=0$, the first-order equation is

$$\omega\,\delta\gamma=\mathcal L[\delta\gamma]\equiv[F_0,\delta\gamma]+[\Sigma[\delta\gamma],\gamma_0]. \tag{5}$$

The motion is unitary, so $\gamma^2=\gamma$ is kept. To first order this reads $\gamma_0\delta\gamma+\delta\gamma\,\gamma_0=\delta\gamma$. Its occupied-occupied elements give $2\delta\gamma_{ij}=\delta\gamma_{ij}$ and its empty-empty elements give $0=\delta\gamma_{ab}$, so only two blocks remain:

$$\delta\gamma=\sum_{ia}\big(X_{ia}|a\rangle\langle i|+Y_{ia}|i\rangle\langle a|\big). \tag{6}$$

The $ai$ element of (5) uses $[F_0,\delta\gamma]_{ai}=(\varepsilon_a-\varepsilon_i)X_{ia}$ and $[\Sigma,\gamma_0]_{ai}=\Sigma_{ai}$, since $\gamma_0|i\rangle=|i\rangle$ and $\langle a|\gamma_0=0$. The $ia$ element uses $[F_0,\delta\gamma]_{ia}=-(\varepsilon_a-\varepsilon_i)Y_{ia}$ and $[\Sigma,\gamma_0]_{ia}=-\Sigma_{ia}$. With $\delta\gamma_{bj}=X_{jb}$ and $\delta\gamma_{jb}=Y_{jb}$ in (4),

$$\Sigma_{ai}=\sum_{jb}\big[(ai|v|jb)-(ab|W|ji)\big]X_{jb}+\big[(ai|v|bj)-(aj|W|bi)\big]Y_{jb},$$

$$\Sigma_{ia}=\sum_{jb}\big[(ia|v|jb)-(ib|W|ja)\big]X_{jb}+\big[(ia|v|bj)-(ij|W|ba)\big]Y_{jb}.$$

By the symmetries below (1), $(ai|v|bj)^*=(ia|v|jb)$, $(aj|W|bi)^*=(ib|W|ja)$, $(ai|v|jb)^*=(ia|v|bj)$ and $(ab|W|ji)^*=(ij|W|ba)$, so the brackets of the second line are the complex conjugates of those of the first, interchanged. Therefore

$$\begin{pmatrix}A&B\\-B^*&-A^*\end{pmatrix}\begin{pmatrix}X\\Y\end{pmatrix}=\omega\begin{pmatrix}X\\Y\end{pmatrix}, \tag{7}$$

$$A_{ia,jb}=(\varepsilon_a-\varepsilon_i)\delta_{ij}\delta_{ab}+(ai|v|jb)-(ab|W|ji),\qquad B_{ia,jb}=(ai|v|bj)-(aj|W|bi). \tag{8}$$

The same symmetries make $A$ Hermitian and $B$ symmetric. The $v$ terms come from the Hartree potential and are called electron-hole exchange terms; the $W$ terms come from the screened exchange of the self-energy and are called direct terms. The Tamm-Dancoff approximation sets $B=0$.

A pair $(i,a)$ carries $\Delta S_z=m_a-m_i$: zero for $\alpha\to\alpha$ and $\beta\to\beta$, $-1$ for $\alpha\to\beta$, $+1$ for $\beta\to\alpha$. The precise statement has three parts. $A$ is block diagonal in $\Delta S_z=0,-1,+1$. $B$ connects $\Delta S_z$ with $-\Delta S_z$, so that (7) splits into one spin-conserving problem and two spin-flip problems, each of which mixes the $X$ of one flip direction with the $Y$ of the other. The kernel of the flip problems contains $W$ alone; the quasiparticle energy differences remain on the diagonal.

## First derivation: spin sums in the matrix elements

Insert $\psi_p=\phi_p\chi_{\sigma_p}$ in (1). $O$ does not depend on $s$ or $s'$, so the spin sums factor out, and $\sum_s\chi^*_\sigma(s)\chi_{\sigma'}(s)=\delta_{\sigma\sigma'}$ gives

$$(pq|O|rs)=\delta_{\sigma_p\sigma_q}\,\delta_{\sigma_r\sigma_s}\int d\mathbf r\,d\mathbf r'\,\phi_p^*\phi_q(\mathbf r)\,O\,\phi_r^*\phi_s(\mathbf r'). \tag{9}$$

Applied to (2), the same sum gives $\rho_{ia}=\delta_{\sigma_i\sigma_a}\phi_i^*\phi_a$: only spin-conserving pairs screen, and the same $W$ acts between electrons of any spins.

Applied to the terms of (8), rule (9) gives four conditions. The diagonal term needs $\sigma_i=\sigma_j$ and $\sigma_a=\sigma_b$. Both $v$ terms need $\sigma_a=\sigma_i$ and $\sigma_b=\sigma_j$. The $W$ term of $A$ needs $\sigma_a=\sigma_b$ and $\sigma_i=\sigma_j$. The $W$ term of $B$ needs $\sigma_a=\sigma_j$ and $\sigma_b=\sigma_i$. The tables list the surviving terms, with rows labelled $\sigma_i\sigma_a$, columns $\sigma_j\sigma_b$, and $D$ for the energy differences.

| $A$ | $\alpha\alpha$ | $\beta\beta$ | $\alpha\beta$ | $\beta\alpha$ |
|---|---|---|---|---|
| $\alpha\alpha$ | $D+v-W$ | $v$ | 0 | 0 |
| $\beta\beta$ | $v$ | $D+v-W$ | 0 | 0 |
| $\alpha\beta$ | 0 | 0 | $D-W$ | 0 |
| $\beta\alpha$ | 0 | 0 | 0 | $D-W$ |

| $B$ | $\alpha\alpha$ | $\beta\beta$ | $\alpha\beta$ | $\beta\alpha$ |
|---|---|---|---|---|
| $\alpha\alpha$ | $v-W$ | $v$ | 0 | 0 |
| $\beta\beta$ | $v$ | $v-W$ | 0 | 0 |
| $\alpha\beta$ | 0 | 0 | 0 | $-W$ |
| $\beta\alpha$ | 0 | 0 | $-W$ | 0 |

Every entry follows in one of three ways. A $v$ term needs both pairs to be conserving, so it fills the upper left $2\times2$ corner of each table and nothing else. The $W$ term of $A$ needs the column label to equal the row label, so it lies on the diagonal. The $W$ term of $B$ needs the column label to be the row label reversed, $\sigma_j\sigma_b=\sigma_a\sigma_i$; for a conserving row this is the diagonal, and for a flip row it is the opposite flip.

The exchange term has a direct physical reading. $(ai|v|jb)$ is the electrostatic interaction of two transition charge densities. A pair $\alpha\to\beta$ has a transition density of transverse magnetization and no transition charge density, so it produces no Hartree field and feels none. The direct term is the attraction between the electron distribution $\phi_a^*\phi_b$ and the hole distribution $\phi_j^*\phi_i$; each particle keeps its own spin, and the attraction does not depend on their relative spin.

Let the subscripts $-$ and $+$ denote $\alpha\to\beta$ and $\beta\to\alpha$ pairs. In (7) the rows for $X_-$ contain $A_{--}X_-$ and $B_{-+}Y_+$ only, and the rows for $Y_+$ contain $-B_{+-}^*X_-$ and $-A_{++}^*Y_+$ only. These amplitudes form a closed problem,

$$M_-\begin{pmatrix}X_-\\Y_+\end{pmatrix}=\omega\begin{pmatrix}X_-\\Y_+\end{pmatrix},\qquad M_-=\begin{pmatrix}A_{--}&B_{-+}\\-B_{+-}^*&-A_{++}^*\end{pmatrix}, \tag{10}$$

with purely spatial integrals

$$\begin{aligned}(A_{--})_{ia,i'a'}&=(\varepsilon_{a\beta}-\varepsilon_{i\alpha})\delta_{ii'}\delta_{aa'}-(a_\beta a'_\beta|W|i'_\alpha i_\alpha),\\ (A_{++})_{jb,j'b'}&=(\varepsilon_{b\alpha}-\varepsilon_{j\beta})\delta_{jj'}\delta_{bb'}-(b_\alpha b'_\alpha|W|j'_\beta j_\beta),\\ (B_{-+})_{ia,jb}&=-(a_\beta j_\beta|W|b_\alpha i_\alpha),\qquad B_{+-}=B_{-+}^{T}.\end{aligned} \tag{11}$$

The other flip problem acts on $(X_+,Y_-)$ and has the matrix $M_+$ obtained from $M_-$ by exchanging the labels $+$ and $-$. Complex conjugation of $M_-$ followed by interchange of its two block rows and its two block columns gives

$$\begin{pmatrix}-A_{++}&-B_{+-}\\B_{-+}^*&A_{--}^*\end{pmatrix}=-M_+ ,$$

so each eigenvalue $\omega$ of $M_-$ corresponds to an eigenvalue $-\omega^*$ of $M_+$, and one diagonalization serves for both.

The spectrum of $M_-$ alone is in general not symmetric about zero. Write $M_-=\eta H$ with $\eta=\mathrm{diag}(1,-1)$ in block form and

$$H=\begin{pmatrix}A_{--}&B_{-+}\\B_{-+}^\dagger&A_{++}^*\end{pmatrix},$$

which is Hermitian because $B_{+-}^*=B_{-+}^\dagger$. If $H$ is positive definite, $\eta H$ is similar to the Hermitian matrix $H^{1/2}\eta H^{1/2}$, so all roots are real, and by Sylvester's law of inertia the numbers of positive and negative roots equal the numbers of $-$ and $+$ pairs. For an eigenvector $u=(X_-,Y_+)$, $u^\dagger Hu=\omega\,u^\dagger\eta u$ shows that $\omega$ has the sign of $|X_-|^2-|Y_+|^2$. A positive root is a $\Delta S_z=-1$ excitation. For a negative root, the Hermitian conjugate part of $\delta\gamma(t)$ contains $Y_{jb}^*|b_\alpha\rangle\langle j_\beta|\,e^{-i|\omega|t}$, which is a $\Delta S_z=+1$ excitation of energy $|\omega|$. If $H$ has a negative eigenvalue, the block structure still holds, but roots can be complex and this counting is lost.

Holding $W$ fixed omits the term of the GW kernel that contains $\delta W/\delta G$. In terms of Green's functions, $\chi_0(1,2)=-i\sum_{\sigma\sigma'}G^{\sigma\sigma'}(1,2)G^{\sigma'\sigma}(2,1)$. The reference $G$ is diagonal in spin, so the first variation is $-i\sum_\sigma[\delta G^{\sigma\sigma}(1,2)G^{\sigma\sigma}(2,1)+G^{\sigma\sigma}(1,2)\delta G^{\sigma\sigma}(2,1)]$. It vanishes when $\delta G$ has only $\alpha\beta$ or $\beta\alpha$ elements, and $\delta W=W\delta\chi_0W$ vanishes with it. Within the GW approximation, fixing $W$ is an approximation in the conserving block and costs nothing in the flip blocks; taking $W$ static remains an approximation in both.

## Second derivation: rotations about the spin axis

No orbitals are needed here until the last step. Regard each one-particle operator as a $2\times2$ matrix in spin whose entries are functions of $(\mathbf r,\mathbf r')$. A global spin rotation $U$ acts through a constant unitary $2\times2$ matrix $u$: $(U\gamma U^\dagger)(\mathbf r,\mathbf r')=u\,\gamma(\mathbf r,\mathbf r')\,u^\dagger$.

The map (3) is covariant under every such rotation,

$$\Sigma[U\gamma U^\dagger]=U\,\Sigma[\gamma]\,U^\dagger. \tag{12}$$

For the Hartree part, $n[\gamma]$ is a spin trace and $\mathrm{tr}(u\gamma u^\dagger)=\mathrm{tr}\,\gamma$, so the potential is unchanged; being proportional to the unit matrix in spin, it also equals its own rotation. For the second part, multiplication by the scalar $W(\mathbf r,\mathbf r')$ commutes with multiplication by the constant matrices $u$ and $u^\dagger$.

Collinearity is now expressed as $[s_z,F_0]=[s_z,\gamma_0]=0$. This is equivalent to the earlier definition: three commuting Hermitian operators have common eigenvectors, and the eigenvectors of $s_z$ are products $\phi\chi_\sigma$. For $U_\varphi=e^{-i\varphi s_z}$ it means $U_\varphi^\dagger F_0U_\varphi=F_0$ and $U_\varphi^\dagger\gamma_0U_\varphi=\gamma_0$. Then, with (12) in the first equality,

$$\mathcal L[U_\varphi\delta\gamma U_\varphi^\dagger]=[F_0,U_\varphi\delta\gamma U_\varphi^\dagger]+[U_\varphi\Sigma[\delta\gamma]U_\varphi^\dagger,\gamma_0]=U_\varphi\big([F_0,\delta\gamma]+[\Sigma[\delta\gamma],\gamma_0]\big)U_\varphi^\dagger=U_\varphi\,\mathcal L[\delta\gamma]\,U_\varphi^\dagger. \tag{13}$$

The rotation multiplies the spin block $\sigma\sigma'$ of an operator by $e^{-i\varphi(m_\sigma-m_{\sigma'})}$. Any $\delta\gamma$ is therefore a sum of three parts $\delta\gamma_m$ obeying $U_\varphi\delta\gamma_mU_\varphi^\dagger=e^{-im\varphi}\delta\gamma_m$: the diagonal blocks with $m=0$, the $\beta\alpha$ block with $m=-1$ and the $\alpha\beta$ block with $m=+1$. By linearity and (13), $U_\varphi\mathcal L[\delta\gamma_m]U_\varphi^\dagger=e^{-im\varphi}\mathcal L[\delta\gamma_m]$ for all $\varphi$, so $\mathcal L[\delta\gamma_m]$ lies in sector $m$. This is the separation into three problems. The sector $m=-1$ holds all operators $|\cdot_\beta\rangle\langle\cdot_\alpha|$; among those of (6) they are $|a_\beta\rangle\langle i_\alpha|$ with amplitudes $X_-$ and $|j_\beta\rangle\langle b_\alpha|$ with amplitudes $Y_+$. The crossed coupling of $B$ has its origin here: removing a $\beta\to\alpha$ pair lowers $S_z$ by one unit, as creating an $\alpha\to\beta$ pair does.

The absence of $v$ follows from the same symmetry. The charge density is linear in $\delta\gamma$ and invariant under rotation, so

$$n[\delta\gamma_m]=n[U_\varphi\delta\gamma_mU_\varphi^\dagger]=e^{-im\varphi}\,n[\delta\gamma_m], \tag{14}$$

which for $m\ne0$ forces $n[\delta\gamma_m]=0$. The argument applies to the first variation of any quantity that is invariant under $U_\varphi$. $W$ is one: rotating all spinors by $u$ leaves each $\rho_{ia}$ in (2) and each energy unchanged. Hence $\delta W=0$ at first order in the flip sectors. For a finite real perturbation $\lambda V(\mathbf r)\sigma_x$, the rotation with $\varphi=\pi$ reverses $\sigma_x$ and leaves the reference fixed, so $W(\lambda)=W(-\lambda)$ and the change starts at order $\lambda^2$.

Let $g(\mathbf r,\mathbf r')=\delta\gamma^{\beta\alpha}(\mathbf r,\mathbf r')$, let $W\!\circ g$ denote the pointwise product $W(\mathbf r,\mathbf r')g(\mathbf r,\mathbf r')$, and let $F^\sigma,\gamma^\sigma$ be the diagonal spin blocks of $F_0,\gamma_0$. With the Hartree term gone, $\Sigma^{\beta\alpha}=-W\!\circ g$, and the $\beta\alpha$ block of (5) is

$$\omega g=F^\beta g-gF^\alpha-(W\!\circ g)\,\gamma^\alpha+\gamma^\beta\,(W\!\circ g). \tag{15}$$

This is the flip equation without reference to a basis. To compare with (10), expand $g=\sum X_{i'a'}\phi_{a'\beta}(\mathbf r)\phi^*_{i'\alpha}(\mathbf r')+\sum Y_{j'b'}\phi_{j'\beta}(\mathbf r)\phi^*_{b'\alpha}(\mathbf r')$. Between $\langle\phi_{a\beta}|$ and $|\phi_{i\alpha}\rangle$ the last term of (15) vanishes because $\langle\phi_{a\beta}|\gamma^\beta=0$, which leaves

$$\omega X_{ia}=(\varepsilon_{a\beta}-\varepsilon_{i\alpha})X_{ia}-\sum(a_\beta a'_\beta|W|i'_\alpha i_\alpha)X_{i'a'}-\sum(a_\beta j'_\beta|W|b'_\alpha i_\alpha)Y_{j'b'} .$$

Between $\langle\phi_{j\beta}|$ and $|\phi_{b\alpha}\rangle$ the third term vanishes because $\gamma^\alpha|\phi_{b\alpha}\rangle=0$, which leaves

$$\omega Y_{jb}=-(\varepsilon_{b\alpha}-\varepsilon_{j\beta})Y_{jb}+\sum(j_\beta a'_\beta|W|i'_\alpha b_\alpha)X_{i'a'}+\sum(j_\beta j'_\beta|W|b'_\alpha b_\alpha)Y_{j'b'} .$$

The first line is $A_{--}X_-+B_{-+}Y_+$ of (11). In the second, $(j a'|W|i' b)=(b i'|W|a' j)^*=-(B_{+-}^*)_{jb,i'a'}$ and $(jj'|W|b'b)=(bb'|W|j'j)^*$, so it is $-B_{+-}^*X_--A_{++}^*Y_+$. The two derivations give the same $M_-$.

Two derivations, one from spin sums and one from rotations about the spin axis, have shown that the equation splits into one spin-conserving and two spin-flip problems, with $W$ alone in the flip kernel, and they give the same $M_-$. What remains is the zero mode, the comparison of closed and open shells, the assumptions behind each derivation, and the numerical example of Sr$^+$ and Sr.
